# Solder Adhesion Work from Surface Tension and Contact Angle: verification in Python

```python
"""
Result under test: W = gamma * (1 + cos(theta)).
W     : reversible work per area to separate a liquid from a solid
gamma : liquid surface tension; theta : contact angle through the liquid
The solid is rigid, smooth and unreactive, in equilibrium with the vapour.

Microscopic test: a 2D liquid with pair energy -strength*exp(-distance^2/2).
Its work of separation is integrated from traction; its contact angle is
found separately by minimising the pair energy of drops of fixed area.
The macroscopic virtual-work test uses drop shapes integrated with gravity;
roughness, line tension and detachment are treated with spherical caps.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf, erfc

# ---------- Microscopic pair-attraction model, length unit = pair range ----------
nodes, node_weights = np.polynomial.legendre.leggauss(400)


def pair_primitive(x):
    """Second integral of exp(-x^2/2), even in x."""
    return x * np.sqrt(np.pi / 2) * erf(x / np.sqrt(2)) + np.exp(-x*x / 2)


def pair_drop_energy(theta, size, solid_strength):
    """Pair energy of a circular-segment drop of area size^2."""
    radius = size / np.sqrt(theta - np.sin(theta) * np.cos(theta))
    polar = theta * (nodes + 1) / 2
    height = radius * (np.cos(polar) - np.cos(theta))
    half_width = radius * np.sin(polar)
    weight = node_weights * theta / 2 * radius * np.sin(polar)
    width_sum = half_width[:, None] + half_width[None, :]
    width_difference = half_width[:, None] - half_width[None, :]
    horizontal = 2 * (pair_primitive(width_sum)
                      - pair_primitive(width_difference))
    vertical = np.exp(-(height[:, None] - height[None, :])**2 / 2)
    liquid_energy = -0.5 * weight @ (horizontal * vertical) @ weight
    solid_potential = -solid_strength * np.pi * erfc(height / np.sqrt(2))
    return liquid_energy + np.sum(weight * 2 * half_width * solid_potential)


def separation_work(strength):
    """Integrate the traction between two half-planes over their gap."""
    def traction(gap):
        return quad(lambda y: strength * np.sqrt(2*np.pi)
                    * np.exp(-y*y / 2), gap, np.inf)[0]
    return quad(traction, 0, np.inf)[0]


pair_gamma = separation_work(1.0) / 2
print("Pair model: solid/liquid attraction, W/gamma, 1+cos(angle)")
for strength in (0.25, 0.50, 0.80):
    cosines = []
    for size in (60.0, 120.0):
        minimum = minimize_scalar(
            pair_drop_energy, bounds=(0.3, 2.9), method="bounded",
            args=(size, strength), options={"xatol": 1e-6})
        cosines.append(np.cos(minimum.x))
    large_drop_cosine = 2 * cosines[1] - cosines[0]
    work_ratio = separation_work(strength) / pair_gamma
    # The tolerance covers the second-order finite-size remainder.
    assert abs(work_ratio - 1 - large_drop_cosine) < 3e-3
    print(f"  {strength:.2f}, {work_ratio:.4f}, {1+large_drop_cosine:.4f}"
          " (dimensionless)")

# Attraction above cohesion: energy falls with the angle over these five values.
# This alone does not show complete spreading: a strength just below 1, which
# wets only partially, can give the same sequence down to 0.3 rad.
spreading_energies = [pair_drop_energy(t, 120.0, 1.1)
                      for t in (0.3, 0.5, 0.8, 1.2, 1.8)]
assert np.all(np.diff(spreading_energies) > 0)
assert separation_work(1.1) > 2 * pair_gamma

# ---------- Macroscopic drops, lengths in mm ----------
gamma = 500.0                 # mN/m, equal to mJ/m^2
density = 7000.0              # kg/m^3
temperature = 520.0           # K
capillary_length = 1e3 * np.sqrt(gamma*1e-3 / (density*constants.g))


def integrate_shape(apex_curvature, theta):
    """Return base radius, height, volume, free area and depth moment."""
    def slope(angle, state):
        radius, depth = state[:2]
        side_curvature = (np.sin(angle) / radius if radius > 0
                          else apex_curvature)
        curvature = (2*apex_curvature + depth/capillary_length**2
                     - side_curvature)
        dr = np.cos(angle) / curvature
        dz = np.sin(angle) / curvature
        return [dr, dz, np.pi*radius**2*dz, 2*np.pi*radius/curvature,
                np.pi*radius**2*depth*dz]
    solution = solve_ivp(slope, (0, theta), [0.0]*5, method="DOP853",
                         rtol=1e-10, atol=1e-13)
    assert solution.success
    return solution.y[:, -1]


def cap_radius(theta, volume):
    c = np.cos(theta)
    return (3*volume / (np.pi*(2+c)*(1-c)**2))**(1/3)


def gravity_drop(theta, volume):
    radius = cap_radius(theta, volume)
    curvature = brentq(lambda k: integrate_shape(k, theta)[2]/volume - 1,
                       0.05/radius, 1.05/radius, xtol=1e-12, rtol=1e-12)
    return integrate_shape(curvature, theta)


def liquid_energy_over_gamma(shape):
    _, height, volume, free_area, moment = shape
    return free_area + (height*volume - moment) / capillary_length**2


def cap_areas(theta, volume):
    radius = cap_radius(theta, volume)
    return (2*np.pi*radius**2*(1-np.cos(theta)),
            np.pi*(radius*np.sin(theta))**2)


def apparent_angle(young_angle, area_ratio, line_length, volume):
    """Minimise drop energy; line_length = line tension / gamma, in mm."""
    def energy(theta):
        free_area, base_area = cap_areas(theta, volume)
        return (free_area - area_ratio*np.cos(young_angle)*base_area
                + 2*np.pi*line_length*np.sqrt(base_area/np.pi))
    return minimize_scalar(energy, bounds=(0.1, 3.0), method="bounded",
                           options={"xatol": 1e-9}).x


ball_diameter = 0.30          # mm, chip bump
large_diameter = 2.00         # mm, wetting-test drop
ball_volume = np.pi * ball_diameter**3 / 6
large_volume = np.pi * large_diameter**3 / 6

# Virtual-work slope at fixed volume, including gravity.
for degrees in (40.0, 90.0, 120.0):
    angle = np.radians(degrees)
    lower = gravity_drop(angle - 0.005, large_volume)
    upper = gravity_drop(angle + 0.005, large_volume)
    energy_change = (liquid_energy_over_gamma(upper)
                     - liquid_energy_over_gamma(lower))
    base_change = np.pi * (upper[0]**2 - lower[0]**2)
    assert abs(energy_change/base_change - np.cos(angle)) < 2e-4

# Combined roughness and deliberately large line tension.
test_young = np.radians(70.0)
test_angle = apparent_angle(test_young, 1.1, 0.02, ball_volume)
test_base_radius = np.sqrt(cap_areas(test_angle, ball_volume)[1] / np.pi)
expected_cosine = 1.1*np.cos(test_young) - 0.02/test_base_radius
assert abs(np.cos(test_angle) - expected_cosine) < 1e-5

# ---------- Worked example: rough typical inputs ----------
angle_uncertainty = 5.0       # degrees
area_ratio = 1.10             # true solid area / projected area
line_tension = 1e-9           # J/m, assumed for illustration, not a bound
gamma_slope = -0.10           # mN/(m K)
temperature_change = 50.0     # K
print(f"Liquid surface tension: {gamma:.0f} mN/m")
print(f"Melt density: {density/1000:.1f} g/cm3")
print(f"Melt temperature: {temperature:.0f} K")
print(f"Capillary length: {capillary_length:.2f} mm")
print(f"Bump ball diameter: {ball_diameter:.2f} mm")
print(f"Wetting-test ball diameter: {large_diameter:.2f} mm")
print(f"Rough-surface area ratio: {area_ratio:.2f} (dimensionless)")
print(f"Line tension, assumed value: {line_tension:.1e} J/m")
print(f"Surface-tension slope: {gamma_slope:.2f} mN/(m K)")

adhesion = {}
for name, degrees, modulus in (("Pad", 40.0, 100.0),
                               ("Diamond", 120.0, 1000.0)):
    angle = np.radians(degrees)
    work = gamma * (1 + np.cos(angle))
    adhesion[name] = work
    free_area, base_area = cap_areas(angle, ball_volume)
    sphere_area = np.pi * ball_diameter**2
    flat_work = work * base_area
    detach_work = gamma * (sphere_area - free_area
                           + np.cos(angle)*base_area)
    assert 0 < detach_work < flat_work
    inferred = []
    for volume in (ball_volume, large_volume):
        shape = gravity_drop(angle, volume)
        inferred.append(2*np.arctan(shape[1]/shape[0]))
    work_low = gamma*(1+np.cos(np.radians(degrees+angle_uncertainty)))
    work_high = gamma*(1+np.cos(np.radians(degrees-angle_uncertainty)))
    rough_angle = apparent_angle(angle, area_ratio, 0.0, ball_volume)
    line_shift = -line_tension / (gamma*1e-3*np.sqrt(base_area/np.pi)*1e-3)
    ridge = gamma*1e-3*np.sin(angle) / (modulus*1e9) * 1e9
    thermal_shift = gamma_slope*temperature_change*(1+np.cos(angle))
    print(f"{name}: contact angle {degrees:.0f} deg, modulus {modulus:.0f} GPa")
    print(f"  gamma_SV - gamma_SL: {gamma*np.cos(angle):.1f} mJ/m2")
    print(f"  Adhesion work W: {work:.1f} mJ/m2")
    print(f"  W converted: {work*1e-21/constants.e:.2f} eV/nm2")
    print(f"  Bump base area: {base_area:.4f} mm2")
    print(f"  W times base area: {flat_work:.1f} nJ")
    print(f"  Whole-drop detachment work: {detach_work:.1f} nJ")
    print(f"  Cap-fit angle, bump: {np.degrees(inferred[0]):.2f} deg")
    print(f"  Cap-fit angle, large drop: {np.degrees(inferred[1]):.2f} deg")
    print(f"  W from large-drop cap fit: {gamma*(1+np.cos(inferred[1])):.1f} mJ/m2")
    print(f"  W for angle +/-{angle_uncertainty:.0f} deg:"
          f" {work_low:.1f} to {work_high:.1f} mJ/m2")
    print(f"  W inferred on rough solid: {gamma*(1+np.cos(rough_angle)):.1f} mJ/m2")
    print(f"  Line-tension shift of cos(angle): {line_shift:.1e} (dimensionless)")
    print(f"  Elastic length scale gamma*sin(angle)/E: {ridge:.1e} nm")
    print(f"  W change for +{temperature_change:.0f} K: {thermal_shift:.1f} mJ/m2")

# Adsorption on independent sites lowers the solid surface free energy.
site_density = 1e19           # sites/m^2
print(f"Adsorption site density: {site_density*1e-18:.0f} per nm2")
for coverage in (0.01, 0.50):
    reduced_pressure = coverage / (1-coverage)
    integral = quad(lambda x: 1/(1+x), 0, reduced_pressure)[0]
    scale = site_density * constants.k * temperature * 1e3
    adsorption_term = scale * integral
    assert abs(adsorption_term + scale*np.log(1-coverage)) < 1e-8
    print(f"Adsorption term at coverage {coverage:.2f}:"
          f" {adsorption_term:.2f} mJ/m2")

# Energy scale of forming a thin intermetallic layer on the pad.
reaction_energy = 7000.0      # J per mole of atoms, rough
molar_volume = 10.0           # cm^3 per mole of atoms, rough
layer_thickness = 1.0         # nm
reaction_per_area = (reaction_energy * layer_thickness*1e-9
                     / (molar_volume*1e-6) * 1e3)
print(f"Reaction energy input: {reaction_energy/1000:.0f} kJ/mol atoms")
print(f"Intermetallic molar volume: {molar_volume:.0f} cm3/mol atoms")
print(f"Reaction energy of {layer_thickness:.0f} nm layer:"
      f" {reaction_per_area:.0f} mJ/m2")
print(f"Reaction energy / pad W: {reaction_per_area/adhesion['Pad']:.2f}"
      " (dimensionless)")
print("ALL CHECKS PASSED")
```

Printed output:

```
Pair model: solid/liquid attraction, W/gamma, 1+cos(angle)
  0.25, 0.5000, 0.4998 (dimensionless)
  0.50, 1.0000, 0.9999 (dimensionless)
  0.80, 1.6000, 1.5999 (dimensionless)
Liquid surface tension: 500 mN/m
Melt density: 7.0 g/cm3
Melt temperature: 520 K
Capillary length: 2.70 mm
Bump ball diameter: 0.30 mm
Wetting-test ball diameter: 2.00 mm
Rough-surface area ratio: 1.10 (dimensionless)
Line tension, assumed value: 1.0e-09 J/m
Surface-tension slope: -0.10 mN/(m K)
Pad: contact angle 40 deg, modulus 100 GPa
  gamma_SV - gamma_SL: 383.0 mJ/m2
  Adhesion work W: 883.0 mJ/m2
  W converted: 5.51 eV/nm2
  Bump base area: 0.2591 mm2
  W times base area: 228.8 nJ
  Whole-drop detachment work: 93.9 nJ
  Cap-fit angle, bump: 39.97 deg
  Cap-fit angle, large drop: 38.58 deg
  W from large-drop cap fit: 890.9 mJ/m2
  W for angle +/-5 deg: 853.6 to 909.6 mJ/m2
  W inferred on rough solid: 921.3 mJ/m2
  Line-tension shift of cos(angle): -7.0e-06 (dimensionless)
  Elastic length scale gamma*sin(angle)/E: 3.2e-03 nm
  W change for +50 K: -8.8 mJ/m2
Diamond: contact angle 120 deg, modulus 1000 GPa
  gamma_SV - gamma_SL: -250.0 mJ/m2
  Adhesion work W: 250.0 mJ/m2
  W converted: 1.56 eV/nm2
  Bump base area: 0.0594 mm2
  W times base area: 14.8 nJ
  Whole-drop detachment work: 7.8 nJ
  Cap-fit angle, bump: 119.89 deg
  Cap-fit angle, large drop: 115.51 deg
  W from large-drop cap fit: 284.6 mJ/m2
  W for angle +/-5 deg: 213.2 to 288.7 mJ/m2
  W inferred on rough solid: 225.0 mJ/m2
  Line-tension shift of cos(angle): -1.5e-05 (dimensionless)
  Elastic length scale gamma*sin(angle)/E: 4.3e-04 nm
  W change for +50 K: -2.5 mJ/m2
Adsorption site density: 10 per nm2
Adsorption term at coverage 0.01: 0.72 mJ/m2
Adsorption term at coverage 0.50: 49.76 mJ/m2
Reaction energy input: 7 kJ/mol atoms
Intermetallic molar volume: 10 cm3/mol atoms
Reaction energy of 1 nm layer: 700 mJ/m2
Reaction energy / pad W: 0.79 (dimensionless)
ALL CHECKS PASSED
```
